# Crack Deflection at Ninety Degrees: The One-Quarter Rule

## A right-angle turn

Let a crack lie along the negative $x$ axis with its tip at the origin, pulled open by a mode I stress intensity $K$. On the line $x=0$ above the tip, at distance $r$, the near-tip field gives

$$\sigma_{xx}=\frac{K}{\sqrt{2\pi r}}\cos45^\circ\,(1-\sin45^\circ\sin135^\circ)=\frac{K}{\sqrt{2\pi r}}\frac{1}{2\sqrt2},$$

$$\sigma_{xy}=\frac{K}{\sqrt{2\pi r}}\sin45^\circ\cos45^\circ\cos135^\circ=-\frac{K}{\sqrt{2\pi r}}\frac{1}{2\sqrt2}.$$

These are the normal and shear tractions on a weak plane crossing the crack path at right angles. If a short kink on that plane inherits their coefficients as its own stress intensities, its energy release rate is proportional to $K^2(1/8+1/8)=K^2/4$. Straight growth has $K^2$, so one quarter remains. What needs proof is the inheritance, and what needs measuring is its error at so large an angle.

## Statement

**Assumptions.** The solid is homogeneous, isotropic and linear elastic, in plane strain, with $E'=E/(1-\nu^2)$. Crack faces are open and traction-free. The kink, at angle $\omega$, is much shorter than every other length. Its intensities are $k=k_I+ik_{II}$.

**Theorem.** Let $T=\sigma_{\theta\theta}+i\sigma_{r\theta}$ be the traction on the future kink plane before kinking.

1. $\sqrt{2\pi r}\,T=c$, with $c=K\cos^2(\omega/2)\,e^{i\omega/2}$.
2. $k=c$ through first order in $\omega$.
3. The leading-order estimate, which keeps the whole of $c$, is
$$k_I=K\cos^3\frac\omega2,\quad k_{II}=K\sin\frac\omega2\cos^2\frac\omega2,\quad \frac{G_d}{G_p}=\cos^4\frac\omega2 .$$
Here $G_d$ belongs to the kink and $G_p$ to straight growth. At $90^\circ$ the ratio is $1/4$.
4. Let the load rise. With interface toughness $\Gamma_i$ and toughness $\Gamma_s$ straight ahead, the crack deflects first if $\Gamma_i/\Gamma_s<G_d/G_p$, which is $1/4$ in this estimate.

Part 2 controls only the first power of $\omega$, whereas $G_d/G_p$ departs from one at second order. The use of part 3 at $90^\circ$ therefore rests on the numerical solution given below.

## Lemma 1: the traction before kinking

Let $z=x+iy$ and let a bar denote the complex conjugate. With analytic $\Phi,\Psi$, write

$$S=\sigma_{xx}+\sigma_{yy}=2(\Phi+\bar\Phi),\qquad D=\sigma_{yy}-\sigma_{xx}+2i\sigma_{xy}=2(\bar z\Phi'+\Psi).$$

Equilibrium in complex form is $\partial_{\bar z}D=\partial_zS$, and both sides equal $2\Phi'$. Compatibility requires $S$ to be harmonic, which it is. Define $\Omega$ by $\overline{\Omega(\bar z)}=\Phi+z\Phi'+\Psi$. Rotating the axes by $\omega$ multiplies $D$ by $e^{2i\omega}$, so $T=\tfrac12(S+e^{2i\omega}D)$ becomes

$$T=\Phi+\bar\Phi+e^{2i\omega}\left[(\bar z-z)\Phi'+\overline{\Omega(\bar z)}-\Phi\right].\tag{1}$$

On the real axis the conjugate of (1) is $\sigma_{yy}-i\sigma_{xy}=\Phi(x^\pm)+\Omega(x^\mp)$, where the upper signs refer to the upper face.

Mode I has $\Phi=\Omega=K/(2\sqrt{2\pi z})$. The root changes sign across the crack, so the faces are free; ahead of the tip $\sigma_{yy}=K/\sqrt{2\pi x}$. At $z=re^{i\omega}$ put $N=K/(2\sqrt{2\pi r})$. Then $\Phi=\overline{\Omega(\bar z)}=Ne^{-i\omega/2}$ and $z\Phi'=-\Phi/2$. The last two terms of (1) cancel, leaving

$$\frac TN=e^{-i\omega/2}+e^{i\omega/2}-\tfrac12e^{2i\omega}(e^{-2i\omega}-1)e^{-i\omega/2}$$
$$=e^{i\omega/2}\left[1+\tfrac12e^{-i\omega}+\tfrac12e^{i\omega}\right]=2\cos^2\frac\omega2\,e^{i\omega/2}.$$

Multiplication by $N\sqrt{2\pi r}=K/2$ proves part 1. $\square$

## Lemma 2: the kernel has no linear term

The kink is a distribution of dislocations that cancels $T$ on its faces. One dislocation at $s$ in an unbounded solid has

$$\Phi_0=\frac{A}{z-s},\qquad \Psi_0=\frac{\bar A}{z-s}+\frac{A\bar s}{(z-s)^2}.$$

To see this, let $\phi'=\Phi$, $\psi'=\Psi$. The displacement obeys $2\mu(u_x+iu_y)=\kappa\phi-z\overline{\phi'}-\bar\psi$, with shear modulus $\mu$ and $\kappa=3-4\nu$. Around $s$ it gains $2\pi i(\kappa+1)A$, which equals $2\mu b$ for complex Burgers vector $b$. The force function $\phi+z\overline{\phi'}+\bar\psi$ gains $2\pi iA-2\pi iA=0$, so no point force acts. The definition of $\Omega$ gives

$$\Omega_0=\frac{A}{z-\bar s}+\frac{\bar A(s-\bar s)}{(z-\bar s)^2}.$$

With the main crack present, take

$$\Phi=\tfrac12(\Phi_0-\Omega_0+Q),\quad \Omega=\tfrac12(\Omega_0-\Phi_0+Q),\quad Q=P/\sqrt z,$$

where $P$ is the sum of the pole parts of $\sqrt z(\Phi_0+\Omega_0)$ at $s$ and $\bar s$. On the faces $\Phi^++\Omega^-=\tfrac12(Q^++Q^-)=0$. Near $s$, $Q$ has the poles of $\Phi_0+\Omega_0$, so $\Phi$ keeps just that of $\Phi_0$; near $\bar s$ its poles cancel. No remote load is added, since $Q$ falls as $z^{-3/2}$.

Place the dislocation on the kink: $s=te^{i\omega}$, $A=ae^{i\omega}$. Since $b$ is proportional to $iA$, real $a$ opens the kink and imaginary $a$ shears it. Take $a=1$ and expand to first order:

$$\Phi_0=\frac1{z-t}+i\omega\left[\frac1{z-t}+\frac t{(z-t)^2}\right],$$
$$\Omega_0=\frac1{z-t}+i\omega\left[\frac1{z-t}-\frac t{(z-t)^2}+\frac{2t}{(z-t)^2}\right].$$

They are equal, so $\Phi=\Omega=Q/2$. Both are $1/(z-t)+i\omega z/(z-t)^2$. To extract the pole part of $\sqrt z$ times this, use $z^{3/2}=t^{3/2}+\tfrac32\sqrt t(z-t)+\dots$:

$$\Phi=\Omega=\frac{\sqrt t}{\sqrt z}\left\{\frac1{z-t}+i\omega\left[\frac t{(z-t)^2}+\frac{3}{2(z-t)}\right]\right\}.$$

With $F(z)=\sqrt t/[\sqrt z(z-t)]$, one finds $-zF'=F[\tfrac12+z/(z-t)]=F[\tfrac32+t/(z-t)]$. Hence $\Phi=\Omega=F-i\omega zF'$, which is $F(ze^{-i\omega})$ to this order. At $z=re^{i\omega}$,

$$\Phi=F(r),\quad \overline{\Omega(\bar z)}=F+2i\omega rF',\quad(\bar z-z)\Phi'=-2i\omega rF'.$$

The bracket in (1) vanishes, and $T=2F(r)$, the value for a straight extension. $\square$

For complex $a$ and $\omega=0$, $\Phi=\Omega=aF$ and (1) gives $T=2\bar aF$. Shear dislocations are themselves of order $\omega$ here, because the load has shear of order $\omega$. A change of order $\omega$ in their kernel therefore enters at $\omega^2$.

## Lemma 3: the kink inherits the coefficient

For a kink of length $\ell$ the condition of free faces is now

$$\int_0^\ell\frac{2\bar a(t)\sqrt t}{\sqrt r(r-t)}\,dt=-\frac c{\sqrt{2\pi r}},\quad\text{or}\quad \int_0^\ell\frac{\bar a\sqrt t}{t-r}\,dt=\frac c{2\sqrt{2\pi}},$$

as a principal value. Try $\bar a=C/\sqrt{\ell-t}$. Writing $t/(t-r)=1+r/(t-r)$,

$$\int_0^\ell\sqrt{\frac t{\ell-t}}\frac{dt}{t-r}=\int_0^\ell\frac{dt}{\sqrt{t(\ell-t)}}+r\int_0^\ell\frac{dt}{\sqrt{t(\ell-t)}\,(t-r)}.$$

Set $w^2=t/(\ell-t)$, so $dt/\sqrt{t(\ell-t)}=2dw/(1+w^2)$. The first integral is $\pi$. The second is proportional to the principal value of $\int_0^\infty dw/(w^2-w_0^2)$. Its antiderivative $(2w_0)^{-1}\ln|(w-w_0)/(w+w_0)|$ vanishes at both ends, and the two sides of the cut at $w_0$ cancel. Hence $C=c/(2\pi\sqrt{2\pi})$. The homogeneous solution $\bar a\propto1/(t\sqrt{\ell-t})$ is excluded: its total Burgers vector diverges at the corner.

Ahead of the tip, $r=\ell+\rho$, the same substitution gives

$$\int_0^\ell\sqrt{\frac t{\ell-t}}\frac{dt}{r-t}=-\pi+\pi\sqrt{\frac r{r-\ell}}\simeq\pi\sqrt{\frac\ell\rho}.$$

Therefore $T\simeq(2C/\sqrt\ell)\,\pi\sqrt{\ell/\rho}=2\pi C/\sqrt\rho$. The kink intensity is $k=\sqrt{2\pi\rho}\,T=2\pi\sqrt{2\pi}\,C=c$. This proves part 2. $\square$

## Energy and the criterion

From $A=\mu b/[\pi i(\kappa+1)]$ and $\mu/(\kappa+1)=E'/8$, the Burgers density has magnitude $8\pi|a|/E'$. Integrating over a distance $\xi$ behind the tip gives a relative face displacement $16\pi|C|\sqrt\xi/E'=8|k|\sqrt\xi/(\sqrt{2\pi}E')$. The same factor holds for opening and sliding. Closing a length $\delta$ by the tractions ahead of the tip costs, per unit length,

$$G=\frac1{2\delta}\int_0^\delta\frac{|k|}{\sqrt{2\pi\rho}}\frac{8|k|\sqrt{\delta-\rho}}{\sqrt{2\pi}E'}\,d\rho=\frac{2|k|^2}{\pi E'\delta}\frac{\pi\delta}2=\frac{k_I^2+k_{II}^2}{E'}.$$

With $|c|^2=K^2\cos^4(\omega/2)$, part 3 follows. Under a rising load $G_p$ and $G_d$ grow in fixed proportion. The interface fails when $G_p=\Gamma_i/(G_d/G_p)$ and the material ahead when $G_p=\Gamma_s$. The former comes first under the inequality of part 4. $\square$

The value of $\Gamma_i$ must be the one for the kink's mode mix, $\arctan(k_{II}/k_I)=\omega/2=45^\circ$, not an opening-mode value. The comparison also assumes that both steps are much shorter than every other length. A pre-existing flaw on either path changes it.

## How good is one quarter?

The full integral equation, with the complete kernel of Lemma 2, was solved by Gauss–Chebyshev quadrature on a mesh refined towards the corner. At $90^\circ$, going from 60 to 120 nodes changed $k$ by about $3\times10^{-6}K$. In units of $K$:

| $\omega$ | estimate $k_I,k_{II}$ | $G_d/G_p$ | full $k_I,k_{II}$ | $G_d/G_p$ |
|---|---|---|---|---|
| 30° | 0.901, 0.241 | 0.871 | 0.902, 0.240 | 0.871 |
| 60° | 0.650, 0.375 | 0.563 | 0.656, 0.369 | 0.566 |
| 90° | 0.354, 0.354 | 0.250 | 0.372, 0.348 | 0.259 |

At $90^\circ$ the full ratio is 3.8% above the estimate. The error in $k_I$ alone is larger, about 5% of the estimate; a smaller $k_{II}$ offsets part of it in the energy. The mode angle is $43^\circ$ instead of $45^\circ$. An inclined weak plane is easier to follow: at $60^\circ$ the threshold is 0.56 in the estimate and 0.57 in the full solution.

## A cracked film

A film of thickness $h$ carries uniform in-plane tension $\sigma$; its thick substrate is nearly unstressed. A crack has run along the film, and behind its front the tip rests on the interface. Take equal moduli. Freeing the crack faces is then the problem of an edge crack of depth $h$ under face pressure $\sigma$, and

$$K=Y\sigma\sqrt{\pi h},\qquad Y=1.12 .$$

The factor comes from the same quadrature, with potentials $\Phi=\Phi_0-\Omega_0$, $\Omega=\Omega_0-\Phi_0$, whose sum vanishes on the free surface. The original film stress puts no traction on the interface plane, so the theorem applies in the limit of a step much shorter than $h$. Corrections are of relative order $\sqrt{\text{step}/h}$; for a step of $h/150$ they lower $G_p$ by about 12% and $G_d$ by about 8%.

Two further energies matter. Since $G$ grows in proportion to depth, its average over the film, which drives the crack along the film, is $G_p/2$. A long delamination relaxes $\sigma$ across the crack but holds the strain along it. The stored energy per area falls from $h\sigma^2(1-\nu)/E$ to $h\sigma^2(1-\nu)^2/(2E)$, so

$$G_\infty=\frac{h\sigma^2(1-\nu)}E\left[1-\frac{1-\nu}2\right]=\frac{\sigma^2h}{2E'},\qquad \frac{G_\infty}{G_p}=\frac1{2\pi Y^2}=0.127 .$$

This is about half the initial ratio. An interface can therefore start to open and then arrest.

**Numbers for GaAs on silicon.** The inputs are rough typical values: $h=1.5\ \mu$m, cooling by 625 K, and an expansion difference of $3.0\times10^{-6}$ K$^{-1}$. Toughnesses are assumed to be 1.0 (film), 3.0 (substrate) and 0.40 J/m² (interface). The film value is on the low side: reported {110} cleavage toughnesses of GaAs correspond to roughly 1.4 to 1.7 J/m². With 1.5 J/m² the film treated below would not crack at this thickness. The channelling energy grows in proportion to $h$ and would reach 1.5 J/m² near $h=1.7\ \mu$m. For an (001) film with cubic constants $C_{11},C_{12},C_{44}=119,54,59$ GPa, zero normal stress gives $\varepsilon_{zz}=-2(C_{12}/C_{11})\varepsilon$. The biaxial modulus is

$$C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}=124\ \text{GPa},$$

and $\sigma=124\ \text{GPa}\times1.875\times10^{-3}=232$ MPa. For the crack, isotropic averages $E=115$ GPa and $\nu=0.24$ give $E'=122$ GPa. Then, with unrounded values carried from step to step,

$$K=1.12\times232\ \text{MPa}\times\sqrt{\pi\times1.5\times10^{-6}\ \text{m}}=0.57\ \text{MPa}\,\text{m}^{1/2},$$

$$G_p=K^2/E'=2.6\ \text{J/m}^2,\qquad G_d=G_p/4=0.66\ \text{J/m}^2 .$$

The channelling value, 1.3 J/m², exceeds the film toughness, so the film can crack if a suitable flaw exists. The substrate holds, since $2.6<3.0$; the interface opens, since $0.66>0.40$. The toughness ratio is 0.13, well below 1/4. But $G_\infty=0.33$ J/m² is below 0.40, so the delamination stops at finite length, if the same interface toughness holds at the mode mix of a long delamination, which lies further towards shear (about $52^\circ$) than that of the initial kink. With these loads fixed, an interface below 0.33 J/m² could peel over long distances.

All these energies scale as $\sigma^2$. In this equal-moduli calculation, the smallest cooling span that cracks the film is $625\sqrt{1.0/1.31}=546$ K. There $G_p=2.0$ and $G_d=0.5$ J/m², so the interface can open as soon as the film cracks.

## What the real film changes

**Elastic mismatch.** With $E=160$ GPa and $\nu=0.22$ for silicon, matching power-law fields across the interface gives a tip stress varying as $r^{-0.468}$, not $r^{-1/2}$. Both energy release rates then vanish slowly as the step shrinks, and $\Gamma$ must be compared at a finite step. For 10 nm the reduction factor is of order $(10\ \text{nm}/h)^{0.0644}=0.72$. The ratio can be estimated from the squared tractions on the two planes, weighted by the crack compliances, with the average compliance of the two solids for the interface. It rises to about 0.30. Together these give $G_d\approx2.6\times0.72\times0.30\approx0.6$ J/m², still above 0.40; this is an estimate, not a solved bimaterial kink. The estimate leaves out two things: the stiffer substrate restrains the opening of the film crack, and a finite step loses a part of relative order $\sqrt{\text{step}/h}$. With both included $G_d$ is nearer 0.5 J/m², and the substrate restraint brings the channelling energy from 1.3 to about 1.2 J/m².

**Cubic anisotropy.** For a vertical {110} crack, the anisotropic near-tip field and crack compliances give a leading-order ratio of 0.254. The effective modulus $K^2/G$ is 132 GPa, which at fixed $K$ lowers $G_p$ by 8%.

**Stress relaxation and bonding.** Dislocation glide while the film is hot can remove part of the thermal stress. In the equal-moduli calculation, a stress only 13% lower would bring the channelling energy below the assumed film toughness, and this film would not crack. The stiffer substrate makes the real margin smaller still. The verdict on cracking is thus more fragile than the ratio, which does not depend on $\sigma$. The interface value is deliberately low, as for contamination or voids. If the interface were as tough as the film, the ratio would be $1.0/3.0=0.33$, above both 0.25 and the mismatch estimate, and deflection would not be favoured. If the crack could otherwise enter the substrate, a weak layer meant to turn it aside must meet the ratio at the kink's actual mode mix. The long-delamination energy must be checked separately if peeling is to be avoided.
